\section*{Simpson and trapezoid rules for point-nucleus hyperfine integrals}

\section{The integrand near the nucleus}

\textbf{Q:} I evaluate magnetic hyperfine integrals for $s_{1/2}$ states with a point nucleus on a uniform radial grid. I expect error $h^2$ from the trapezoid rule and $h^4$ from Simpson's rule. The integrand is awkward at $r=0$, but that is one point, so I drop it. Why should the order suffer?

\textbf{A:} Because the usual proofs of those orders assume bounded derivatives, and the trouble at the origin extends beyond one point. Let us find the integrand first. In atomic units, with $c=1/\alpha$ and $\varepsilon$ the energy without the rest energy, take
\begin{align}
P'&=-\frac{\kappa}{r}P+\left(2c+\frac{\varepsilon-V}{c}\right)Q,\\
Q'&=\frac{\kappa}{r}Q-\frac{\varepsilon-V}{c}P .
\end{align}
The radial factor of the magnetic dipole interaction, for a point magnetic moment, is
\begin{equation}
I=\int_0^\infty \frac{PQ}{r^2}\,dr,\qquad \int_0^\infty(P^2+Q^2)\,dr=1 .
\end{equation}
Let $V=-Z/r+v_0+v_1r+\cdots$. Near the origin only the $1/r$ terms matter at leading order. Inserting $P=p_0r^s$, $Q=q_0r^s$ gives
\begin{equation}
(s+\kappa)p_0=Z\alpha\,q_0,\qquad (s-\kappa)q_0=-Z\alpha\,p_0 .
\end{equation}
Multiplying the two equations and cancelling $p_0q_0$ gives $s^2-\kappa^2=-(Z\alpha)^2$, so $s=\pm\gamma$ with $\gamma=\sqrt{\kappa^2-(Z\alpha)^2}$. We take $s=+\gamma$. Hence
\begin{equation}
\frac{PQ}{r^2}=r^a(w_0+w_1r+\cdots),\qquad a=2\gamma-2 .
\end{equation}
For $s_{1/2}$, $\kappa=-1$ and $a<0$: the integrand diverges. Its integral converges if $a>-1$, that is, $\gamma>1/2$. This also makes the rejected solution non-normalizable, since its density behaves as $r^{-2\gamma}$.

\textbf{Q:} Does screening by other electrons soften this?

\textbf{A:} A regular screening term changes the coefficients $w_k$ ($w_0$ through the normalization), not $a$. For $Z=80$, outward integration in a screened potential gave a logarithmic slope of $PQ$ equal to 1.6237 near $r=10^{-6}$ bohr, against $2\gamma=1.6238$. Corrections of order $2Zr\approx10^{-4}$ are expected there.

\section{A case with a known answer}

\textbf{Q:} Can we measure the quadrature error against a closed result?

\textbf{A:} Yes, for the hydrogenlike $1s$ state. Try $P=Nr^\gamma e^{-Zr}$ and $Q=\beta P$, with $\beta=-Z\alpha/(1+\gamma)$ and $\varepsilon=c^2(\gamma-1)$. After division by $P$, the first radial equation requires
\begin{equation}
\frac{\gamma}{r}-Z=\frac1r+\left[c(1+\gamma)+\frac{Z\alpha}{r}\right]\beta .
\end{equation}
The constants agree because $c(1+\gamma)\beta=-Z$. The $1/r$ terms agree because $Z\alpha\beta=-(1-\gamma^2)/(1+\gamma)=\gamma-1$. The second equation requires
\begin{equation}
\beta\left(\frac{\gamma}{r}-Z\right)=-\frac{\beta}{r}-c(\gamma-1)-\frac{Z\alpha}{r}.
\end{equation}
Here the $1/r$ terms give $\beta(1+\gamma)=-Z\alpha$, and the constants give $-Z\beta=c(Z\alpha)^2/(1+\gamma)=c(1-\gamma)$. Both hold.

Since $\beta^2=(1-\gamma)/(1+\gamma)$, we have $1+\beta^2=2/(1+\gamma)$ and $\beta/(1+\beta^2)=-Z\alpha/2$. Dividing the integral by the norm,
\begin{align}
I&=\frac{\beta}{1+\beta^2}\,
\frac{\Gamma(2\gamma-1)/(2Z)^{2\gamma-1}}{\Gamma(2\gamma+1)/(2Z)^{2\gamma+1}}\nonumber\\
&=-\frac{Z\alpha}{2}\,\frac{4Z^2}{2\gamma(2\gamma-1)}
=-\frac{Z^3\alpha}{\gamma(2\gamma-1)} ,
\end{align}
where $\Gamma(2\gamma+1)=2\gamma(2\gamma-1)\Gamma(2\gamma-1)$ was used.

Take the round model charge $Z=80$. Then $\gamma=0.811906$, $a=-0.376188$ and $I=-7376.93\ \mathrm{bohr}^{-2}$. The nonrelativistic limit $-Z^3\alpha$ is $-3736.24\ \mathrm{bohr}^{-2}$, smaller in magnitude by a factor 1.974. This factor is $\Gamma(2\gamma-1)\times 2/\Gamma(2\gamma+1)=1.437\times1.374$: the first part comes from the singular power in the integrand, the second from the normalization.

With $x=2Zr$, all constants leave the integral and the numerical task is
\begin{equation}
J=\int_0^\infty x^ae^{-x}\,dx=\Gamma(a+1)=1.43700 .
\end{equation}
Relative errors of $J$ and $I$ are equal. From here on $h$ is the step in $x$. The grids extend 40 units beyond their starting point, where the neglected tail is of order $e^{-40}$.

\section{The error of the uniform rules}

\textbf{Q:} If I drop the infinite value at $x=0$, what order do I get?

\textbf{A:} Start with the pure power $x^a$ on $[0,X]$, $X=nh$. The trapezoid sum minus the integral is $h^{a+1}S_n$, where
\begin{equation}
S_n=\sum_{j=1}^n j^a-\frac{n^a}{2}-\frac{n^{a+1}}{a+1}.
\end{equation}
The step has factored out: refining the grid reproduces the same picture at a smaller scale. For $n\ge2$,
\begin{equation}
S_n-S_{n-1}=\frac{n^a+(n-1)^a}{2}-\int_{n-1}^n u^a\,du
=\frac{a(a-1)}{12}\,\xi_n^{a-2},
\label{eq:cell}
\end{equation}
with $n-1<\xi_n<n$, by the trapezoid error formula for one unit cell. These increments are summable, so $S_n$ has a limit. For $a<-1$ the two subtracted terms vanish as $n\to\infty$ and the limit is $\sum_j j^a=\zeta(-a)$. The convergent sum of increments continues this function analytically to $-1<a<0$, so the limit is $\zeta(-a)$ there too. The remaining increments beyond $n$ sum to $O(n^{a-1})$, which contributes $O(h^2)$ at fixed $X$.

Now restore the exponential by writing $x^ae^{-x}=x^a+x^a(e^{-x}-1)$ on $[0,X]$. The second part starts as $x^{a+1}$. Its first cell has error $O(h^{a+2})$. Its second derivative is $O(x^{a-1})$, so the other cells contribute at most a constant times $h^3\sum_j(jh)^{a-1}=h^{a+2}\sum_jj^{a-1}$, a convergent sum. Beyond $X$ the function is smooth and contributes $O(h^2)$. Therefore
\begin{equation}
T_h-J=\zeta(-a)\,h^{a+1}+O(h^{a+2}).
\label{eq:trap}
\end{equation}
For $Z=80$ the order is $a+1=0.624$, not 2, and $\zeta(-a)=-1.0730$.

\textbf{Q:} Simpson's rule should at least improve on that.

\textbf{A:} It does not improve the power. Simpson's rule is $(4T_h-T_{2h})/3$, a combination chosen to cancel an $h^2$ error. Applied to equation~\eqref{eq:trap}, it gives
\begin{equation}
\frac{4-2^{a+1}}{3}\,\zeta(-a)\,h^{a+1}=-0.8796\,h^{0.624}
\end{equation}
at leading order. At $h=0.0125$ the trapezoid estimate is
\begin{equation}
\frac{-1.0730\times0.0125^{0.6238}}{1.4370}\approx-0.0485,
\end{equation}
a relative error of $-4.85\%$; the computed one is $-4.84\%$. Simpson's rule gives $-3.975\%$. Extrapolating the leading trapezoid term, a relative error of $10^{-6}$ would need $h\approx3.8\times10^{-10}$, or about $10^{11}$ intervals.

\section{Integrating the first interval}

\textbf{Q:} Then I integrate the first interval $[0,h]$ analytically and start the rule at $h$. The singular point is gone, so the order must return.

\textbf{A:} It does not. Starting at $h$ halves the weight of that node, which subtracts $h^{a+1}/2$ at leading order. The exact first interval adds $h^{a+1}/(a+1)$. The new trapezoid error is $C_Th^{a+1}+O(h^{a+2})$, with
\begin{equation}
C_T=\zeta(-a)-\frac12+\frac1{a+1}.
\end{equation}
Since $S_1=1/2-1/(a+1)$, this is $C_T=\lim_{n\to\infty}S_n-S_1$, the sum of the cell errors in equation~\eqref{eq:cell} from the second cell onward. For $-1<a<0$ every one of them is positive, so they cannot cancel. The second cell $[h,2h]$ has moved closer to the singularity along with the first, and the power has the same shape across it at every $h$.

For $Z=80$, $C_T=-1.0730-0.5000+1.6030=0.0300$. The coefficient is about 36 times smaller in magnitude than before, but the exponent is still 0.624.

\textbf{Q:} And Simpson's rule started at $h$?

\textbf{A:} We need the trapezoid rule with step $2h$ on the nodes $h,3h,5h,\ldots$. A sum over odd nodes is the sum over all nodes minus that over even nodes, so with full weight at $h$ it equals $2T_h-T_{2h}$. Its error coefficient is $(2-2^{a+1})\zeta(-a)$; halving the first weight subtracts another 1. For step $h$ the corresponding coefficient is $\zeta(-a)-1/2$. Combining them and adding the exact interval,
\begin{align}
C_S&=\frac{4[\zeta(-a)-\tfrac12]-[(2-2^{a+1})\zeta(-a)-1]}{3}+\frac1{a+1}\nonumber\\
&=\frac{(2+2^{a+1})\zeta(-a)-1}{3}+\frac1{a+1}.
\end{align}
This is 0.0032 for $Z=80$: small, but not zero. The numerical check confirms all four coefficients and the common power at small steps.

\textbf{Q:} Yet for hydrogen I see second order after treating only the first interval.

\textbf{A:} You would. At $a=0$, $S_n=n-\tfrac12-n=-\tfrac12$, so $\zeta(0)=-\tfrac12$ and $C_T=0$. Hydrogen has $a=-5.3\times10^{-5}$ and $C_T=4.3\times10^{-6}$. The ordinary trapezoid error for $e^{-x}$, $-h^2f'(0)/12=h^2/12$ at leading order, then hides the singular term. Between $h=0.025$ and $0.0125$ the observed order is 1.98.

The terms $C_Th^{a+1}\approx C_Th$ and $h^2/12$ are equal near $h=12C_T=5.2\times10^{-5}$. Halving the step from $3.8\times10^{-5}$ gives an observed order of 1.34, on its way to $a+1\approx1$. A convergence test on a light atom can therefore approve a procedure that fails for a heavy one.

\section{Keeping the analytic interval fixed}

\textbf{Q:} What does restore the order?

\textbf{A:} Integrate analytically over $[0,r_0]$ and keep $r_0$ fixed while $h$ decreases. On the remaining range the derivatives are bounded independently of $h$, so the usual error estimates apply. The inner part is
\begin{equation}
\int_0^{r_0}\frac{PQ}{r^2}\,dr=\sum_{k\ge0}\frac{w_k\,r_0^{a+k+1}}{a+k+1},
\qquad w_k=\sum_{i=0}^k p_iq_{k-i}.
\end{equation}

\textbf{Q:} I do not know the wave function in closed form for a real atom. Where do the $w_k$ come from?

\textbf{A:} From the radial equations. Insert $P=r^\gamma\sum_kp_kr^k$ and $Q=r^\gamma\sum_kq_kr^k$, and collect the coefficient of $r^{\gamma+k-1}$:
\begin{align}
(\gamma+k+\kappa)p_k-Z\alpha q_k&=2cq_{k-1}+\frac1c\Big(\varepsilon q_{k-1}-\sum_{m=0}^{k-1}v_mq_{k-1-m}\Big),\\
Z\alpha p_k+(\gamma+k-\kappa)q_k&=-\frac1c\Big(\varepsilon p_{k-1}-\sum_{m=0}^{k-1}v_mp_{k-1-m}\Big).
\end{align}
The determinant is $(\gamma+k)^2-\kappa^2+(Z\alpha)^2=k(k+2\gamma)>0$, so each pair is determined. The overall scale follows by matching to the normalized solution. This form assumes a local potential with the stated expansion in integer powers; nonlocal exchange would add source terms. A self-consistent point-nucleus atom does not quite have such an expansion. The radial density of an $s_{1/2}$ electron starts as $r^{2\gamma}$, so the enclosed charge goes as $r^{2\gamma+1}$ and its electrostatic potential as $v_0-\text{const}\times r^{2\gamma}$, while local-density exchange diverges as $r^{(2\gamma-2)/3}$. These terms are weaker than $1/r$ and leave $a$ unchanged, but they add fractional powers to the series. For $Z=80$ in the electrostatic field of one $1s$ electron, keeping only $v_0$ misses the inner integral over $0\le x\le0.5$ by about $10^{-5}$ in relative terms. The series must also be accurate enough at $r_0$, because its truncation error does not decrease with $h$.

For the Coulomb $1s$ state, 16 terms and a fixed interval $0\le x\le0.5$ give these relative errors in $J$:
\begin{center}
\begin{tabular}{lccc}
Procedure & $h=0.1$ & $h=0.0125$ & order\\
\hline
Trapezoid, $[0,h]$ exact & $5.7\times10^{-3}$ & $1.4\times10^{-3}$ & 0.65\\
Simpson, $[0,h]$ exact & $5.5\times10^{-4}$ & $1.4\times10^{-4}$ & 0.63\\
Trapezoid, $[0,0.5]$ series & $8.0\times10^{-4}$ & $1.2\times10^{-5}$ & 2.00\\
Simpson, $[0,0.5]$ series & $5.5\times10^{-6}$ & $1.4\times10^{-9}$ & 4.00
\end{tabular}
\end{center}
The orders come from halving $h=0.025$. In the first two rows the next power, $h^{a+2}$, is still visible.

\textbf{Q:} Would a logarithmic grid avoid the analytic piece?

\textbf{A:} It cures the smoothness but not the omission. With $x=x_0e^t$ and $dx=x\,dt$, the integrand becomes $x^{a+1}e^{-x}$ as a function of $t$. Differentiating $x^{a+1}$ in $t$ multiplies it by $a+1$, so no derivative blows up. But $t=0$ is $x_0$, not the origin, and the missing part is $x_0^{a+1}/(a+1)$ at leading order.

Start at $r_0=10^{-6}$ bohr, so $x_0=160\times10^{-6}=1.6\times10^{-4}$. The relative loss is
\begin{equation}
\frac{(1.6\times10^{-4})^{0.6238}}{0.6238\times1.4370}\approx4.8\times10^{-3}.
\end{equation}
Simpson's rule in $t$ indeed gives a relative error of $-0.478\%$ with steps 0.194 and 0.097 alike. Adding the inner series reduces the errors to $-5.7\times10^{-9}$ and $-3.6\times10^{-10}$, with order 4.00. Adding just its first term leaves $2.9\times10^{-7}$ at the finer step.

\section{Other states and real nuclei}

\textbf{Q:} For $p_{3/2}$ the integrand vanishes at the origin. Am I safe there?

\textbf{A:} Not with Simpson's rule. For $\kappa=-2$ and $Z=80$, $\gamma=1.9129$ and $a=1.8258$. The fourth derivative of $x^a$ behaves as $x^{a-4}$. Simpson's error on a pair of cells near $x=jh$ is proportional to $h^5(jh)^{a-4}=h^{a+1}j^{a-4}$. The sum over $j$ converges, and the terms have one sign because $a(a-1)(a-2)(a-3)>0$ for $1<a<2$. On the first pair, $[0,2h]$, the fourth derivative is unbounded, so we evaluate the error directly: $h^{a+1}\left[(4+2^a)/3-2^{a+1}/(a+1)\right]=0.006\,h^{a+1}$, which has the same positive sign. The order is thus $a+1=2.83$ instead of 4, and for the $2p_{3/2}$ integrand, which is proportional to $x^ae^{-x}$ with $x=Zr$, halving $h=1.2\times10^{-3}$ gives an observed order of 2.83 (at coarser steps the next power raises the apparent order, to about 3.0 when $h=0.08$ is halved). A finite integrand is not enough; its derivatives matter.

\textbf{Q:} At $10^{-6}$ bohr I am inside any heavy nucleus. Does the singularity survive there?

\textbf{A:} No. A heavy nucleus has a radius of roughly $10^{-4}$ bohr. If its charge is spread so that $V$ is finite at the origin, the $s_{1/2}$ solution starts as $P\propto r$ and, from the second radial equation, $Q\propto r^2$. Then $PQ/r^2\propto r$ near the origin, and the fractional power is gone there. Outside the nucleus the potential is again $-Z/r$, and the integrand approaches the point-nucleus one, $\propto r^ae^{-2Zr}$ for $1s$, but slowly. For $Z=80$, a uniformly charged sphere of radius $R=1.33\times10^{-4}$ bohr ($x=0.021$) and a point magnetic moment, it is still about 6\% lower in magnitude at $3R$, 3\% at $5R$ and 1\% at $10R$, and there is no range where the pure power $r^a$ holds. The integral $I$ itself is about 9\% smaller in magnitude than the point-nucleus value, a change larger than any error in the table, whose step $h=0.0125$ is already below $R$. The grid must instead resolve the nuclear interior, and a spread-out magnetization changes the operator itself. The results above concern the point-nucleus model, where the small-$r$ region must be integrated as that model defines it.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Nuclear charge Z = 80; speed of light c = 137.035999 a.u.
gamma (1s) = 0.811906; exponent a = -0.376188
error power a+1 = 0.623812
log slope of PQ, screened potential = 1.62371
2 gamma = 1.62381
I by direct quadrature = -7376.933013 bohr^-2
I by closed formula = -7376.933013 bohr^-2
nonrelativistic limit -Z^3 alpha = -3736.244513 bohr^-2
relativistic factor = 1.974425
scaled integral J = 1.43700021
zeta(-a) = -1.0730420; explicit sum = -1.0730420
Leading error coefficients of h^(a+1), and small-step orders:
  trapezoid, zero node dropped: -1.073042; order 0.6238
  Simpson, zero node dropped: -0.879558; order 0.6238
  trapezoid, [0,h] exact: 0.030005; order 0.6240
  Simpson, [0,h] exact: 0.003188; order 0.6239
step pair for these orders: 1.526e-04, 7.629e-05
Relative errors for h = 0.1, 0.05, 0.025, 0.0125
  trapezoid, zero node dropped: -1.748e-01, -1.143e-01, -7.449e-02, -4.843e-02
    order from last two steps = 0.6210
  Simpson, zero node dropped: -1.447e-01, -9.417e-02, -6.121e-02, -3.975e-02
    order from last two steps = 0.6228
  trapezoid, [0,h] exact: 5.712e-03, 3.481e-03, 2.178e-03, 1.386e-03
    order from last two steps = 0.6524
  Simpson, [0,h] exact: 5.477e-04, 3.486e-04, 2.241e-04, 1.448e-04
    order from last two steps = 0.6303
  trapezoid, [0,0.5] exact: 7.985e-04, 1.999e-04, 4.999e-05, 1.250e-05
    order from last two steps = 1.9999
  Simpson, [0,0.5] exact: 5.544e-06, 3.616e-07, 2.287e-08, 1.433e-09
    order from last two steps = 3.9957
step for 1e-6 relative error, plain trapezoid = 3.846e-10
intervals then needed up to x=40: 1.040e+11
Hydrogen: a = -5.325206e-05; C_T = 4.316681e-06
Hydrogen relative errors, trapezoid with [0,h] exact:
  7.544e-04, 1.984e-04, 5.091e-05, 1.291e-05
  order from last two steps = 1.9789
  crossover step 12 C_T = 5.180e-05
  order from h=3.815e-05 to 1.907e-05: 1.3437
Log grid: r0 = 1.0e-06 bohr; x0 = 1.600e-04
  steps in t = 0.19421, 0.09710
  relative errors without inner part = -4.781321e-03, -4.781315e-03
  relative errors with inner series = -5.707e-09, -3.565e-10
  order with inner series = 4.0008
  relative error with one inner term = 2.935e-07
2p3/2: gamma = 1.912901; a = 1.825803
  Simpson order = 2.8308; predicted = 2.8258
\end{verbatim}
